# Edge speeds from the shape of a growing truncated triangle

## Problem

A flat, one-layer crystal has the outline of a truncated triangle: a hexagon whose interior angles are all $120^\circ$ and whose edges alternate between a long length $a$ and a short length $b$. The length ratio is $r=a/b=3$. The crystal grows self-similarly, which means that it keeps its shape and orientation and is only magnified about a fixed point. The three long edges advance at a common speed $v_a$, the three short edges at a common speed $v_b$. The speed of an edge is the rate at which its line moves outward along its own normal.

1. Find $v_b/v_a$, first for any $r$ and then for $r=3$.
2. Find $r$ as a function of $q=v_b/v_a$. For which $q$ can both kinds of edge survive?
3. A flake has $a=30$ µm and $b=10$ µm after growing for $t=600$ s at constant speeds from a negligible seed. Find both speeds, and compare them with the rates at which the edges lengthen.
4. What can be inferred if the three edges of one kind do not advance equally fast?
5. How far is the inferred ratio shifted by a finite seed, by errors in reading the lengths, by an uneven supply of material and by a change of conditions at the end of growth?

## Solution

### 1. From edge lengths to speeds

**Speeds are proportional to distances.** Put the origin at the fixed point of the magnification. In a reference shape, let edge $i$ lie at distance $d_i$ from the origin. When the shape is magnified by a factor $\lambda(t)$, the edge line lies at distance $\lambda(t)\,d_i$, and its normal keeps its direction. The edge speed is therefore

$$v_i=\frac{d\lambda}{dt}\,d_i .$$

The three long edges have equal speeds, so the fixed point is equally far from all three. All speeds are positive, so it lies inside the crystal. It is thus the centre of the equilateral triangle formed by the long-edge lines. Call the distances from this centre to the long and short edges $h_a$ and $h_b$. The common factor $d\lambda/dt$ cancels:

$$\frac{v_b}{v_a}=\frac{h_b}{h_a}.$$

This holds at every instant, even if growth speeds up or slows down, as long as both speeds change by the same factor.

**The distances follow from two triangles.** Extend the long edges until they meet. Beyond each short edge this adds a small triangle. Its two angles at the short edge are $180^\circ-120^\circ=60^\circ$, so it is equilateral with side $b$. Each side of the large triangle consists of one long edge and one small-triangle side at each end:

$$S_a=a+2b .$$

Extending the short edges instead adds an equilateral triangle of side $a$ beyond each long edge, and the large triangle has side

$$S_b=2a+b .$$

The two large triangles share a centre. The hexagon is the first triangle with three equal corners removed, so a rotation by $120^\circ$ about that triangle's centre maps the hexagon onto itself. The rotation permutes the short edges, so it also maps the second triangle onto itself.

The distance $\rho$ from the centre of an equilateral triangle of side $S$ to each side follows from its area. Joining the centre to the corners gives three triangles of base $S$ and height $\rho$, so

$$3\cdot\tfrac12 S\rho=\tfrac{\sqrt3}{4}S^2
\quad\Longrightarrow\quad \rho=\frac{S}{2\sqrt3}.$$

Hence

$$h_a=\frac{a+2b}{2\sqrt3},\qquad h_b=\frac{2a+b}{2\sqrt3}.$$

Dividing the second by the first, and then dividing numerator and denominator by $b$, gives

$$\frac{v_b}{v_a}=\frac{2a+b}{a+2b}=\frac{2r+1}{r+2}.$$

For $r=3$,

$$\frac{v_b}{v_a}=\frac{2\cdot3+1}{3+2}=\frac75=1.4 .$$

The short edges advance 1.4 times faster than the long ones. They are short because they are fast: a line that moves out quickly approaches the corner where its two slower neighbours meet, and there is less room between those neighbours near the corner.

### 2. From speeds to shape

We have $S_a=2\sqrt3\,h_a$ and $S_b=2\sqrt3\,h_b$. To isolate $a$, take twice $S_b$ minus $S_a$; to isolate $b$, take twice $S_a$ minus $S_b$:

$$2S_b-S_a=(4a+2b)-(a+2b)=3a,$$
$$2S_a-S_b=(2a+4b)-(2a+b)=3b .$$

Dividing these two lines, and using $S_b/S_a=h_b/h_a=q$, gives

$$r=\frac{2S_b-S_a}{2S_a-S_b}=\frac{2q-1}{2-q}.$$

Inserting $q=1.4$ returns $r=1.8/0.6=3$.

Both lengths must be positive, which requires $\tfrac12<q<2$. Equal speeds, $q=1$, give the regular hexagon, $r=1$. As $q$ rises towards 2, the short edges shrink relative to the long ones and $r$ grows without bound. At $q=2$ the short-edge lines lie at distance $2h_a$ from the centre. That is also the distance of the large triangle's corners, because the centre of an equilateral triangle is twice as far from a corner as from a side. The lines then touch only the corners, and the crystal is a full triangle. For $q>2$ they miss it altogether, so a full triangle gives a lower bound on the speed ratio and not its value. At $q=\tfrac12$ the two kinds of edge exchange roles.

A large length ratio thus corresponds to a modest speed ratio: $r=2$, 5 and 10 give $q=1.25$, 1.57 and 1.75. The sensitivity is

$$\frac{dq}{dr}=\frac{2(r+2)-(2r+1)}{(r+2)^2}=\frac{3}{(r+2)^2},$$

which is $3/25=0.12$ at $r=3$. An error of 0.1 in the length ratio shifts the speed ratio by about 0.012.

### 3. The flake in numbers

The sides of the large triangles are

$$S_a=30+2\cdot10=50\ \text{µm},\qquad S_b=2\cdot30+10=70\ \text{µm}.$$

Dividing by $2\sqrt3$ gives $h_a=14.43$ µm and $h_b=20.21$ µm. With a negligible seed and constant speeds, each distance was covered in 600 s:

$$v_a=\frac{14.43\ \text{µm}}{600\ \text{s}}=24.1\ \text{nm/s},\qquad
v_b=\frac{20.21\ \text{µm}}{600\ \text{s}}=33.7\ \text{nm/s}.$$

Their ratio is 1.4.

The edge lengths also grow in proportion to time, but at different rates. The long edge lengthens at $30\ \text{µm}/600\ \text{s}=50.0$ nm/s and the short edge at $10\ \text{µm}/600\ \text{s}=16.7$ nm/s. The ratio of these rates is 3, in favour of the long edge. The edge that lengthens more slowly is the one that advances faster.

### 4. Edges of one kind with unequal speeds

Number the edges around the hexagon and let edge $i$ lie at distance $h_i$ from some interior point, with all six distances free. Choose axes so that edge $i$ lies on the line $x=h_i$. The normals of its neighbours are turned by $\pm60^\circ$, so the neighbouring lines are

$$\tfrac12x+\tfrac{\sqrt3}{2}y=h_{i+1},\qquad \tfrac12x-\tfrac{\sqrt3}{2}y=h_{i-1}.$$

Setting $x=h_i$ gives the two ends of the edge:

$$y_+=\frac{2h_{i+1}-h_i}{\sqrt3},\qquad y_-=-\frac{2h_{i-1}-h_i}{\sqrt3}.$$

As long as all six edges are present, the length is

$$\ell_i=y_+-y_-=\frac{2}{\sqrt3}\left(h_{i-1}+h_{i+1}-h_i\right).$$

Now add the three long edges. Each short edge has two long neighbours, so its distance enters twice. The same holds with the kinds exchanged. With bars for the mean over the three edges of one kind,

$$\bar a=\frac{2}{\sqrt3}(2\bar h_b-\bar h_a),\qquad \bar b=\frac{2}{\sqrt3}(2\bar h_a-\bar h_b).$$

Combining them as before,

$$2\bar a+\bar b=\frac{2}{\sqrt3}\,3\bar h_b,\qquad \bar a+2\bar b=\frac{2}{\sqrt3}\,3\bar h_a,$$

and therefore

$$\frac{\bar h_b}{\bar h_a}=\frac{2\bar a+\bar b}{\bar a+2\bar b}.$$

The mean lengths give the ratio of the mean distances. If growth is self-similar about the chosen point, speeds are proportional to distances, and this is also the ratio of the mean speeds.

As an example, magnify the flake of part 3 by 0.1% about a point displaced from its centre by 3 µm towards one long edge and by 2 µm parallel to that edge. The long edges advance by 11.43, 14.20 and 17.67 nm. Their mean is 14.43 nm, the same as for magnification about the centre, and the ratio of mean speeds is still 1.4. The value 1.4 for each individual pair of edges needs equal speeds within each kind; the value 1.4 for the means does not.

### 5. What shifts the inferred ratio

**Why self-similarity matters.** A single image shows distances, which record the whole history of growth. Suppose a flake with $r=3$, hence $h_b=1.4\,h_a$, continues with $q=1.2$ until $h_a$ has doubled. The distance ratio is then $(1.4+1.2)/2=1.3$, and the shape has $r=(2.6-1)/(2-1.3)=2.29$. The shape drifts, and at no stage of this drift does it give the current speed ratio. Two images taken at different times reveal such a drift.

**Finite seed.** Take a seed centred on the flake, with edges parallel to the final ones. Only the growth of $S_a$ and $S_b$ beyond their seed values is due to the edge speeds. A regular hexagonal seed of edge 2 µm has $S_a=S_b=6$ µm, so the same final flake requires

$$q=\frac{70-6}{50-6}=1.455,$$

which is 3.9% above 1.4. For a triangular seed of side 2 µm, bounded by long-edge lines, set $a=2$ µm and $b=0$. Then $S_a=2$ µm, $S_b=4$ µm and

$$q=\frac{70-4}{50-2}=1.375,$$

which is 1.8% below 1.4. The sign of the shift depends on the seed's shape.

An image at half time would expose either seed. For the hexagonal one, $S_a=(6+50)/2=28$ µm and $S_b=(6+70)/2=38$ µm, so $r=(76-28)/(56-38)=2.67$. For the triangular one, $S_a=26$ µm and $S_b=37$ µm, so $r=(74-26)/(52-37)=3.20$. Neither is 3.

The seed's influence fades with size. If the hexagonal seed grows at the speeds of part 3, with $q=1.4$, the length ratio is 2.67 after 600 s and 2.96 after 6000 s.

**Reading errors.** Let each length be uncertain by 0.5 µm. Since $q$ rises with $r$, the extremes occur when the two errors have opposite signs:

$$\frac{2(29.5)+10.5}{29.5+2(10.5)}=1.376,\qquad
\frac{2(30.5)+9.5}{30.5+2(9.5)}=1.424 .$$

**Uneven supply.** Let each speed be multiplied by $1+0.05\cos\theta$, where $\theta$ is the angle between the edge's normal and that of one chosen long edge. The length formula of part 4, with $\cos(\theta+60^\circ)+\cos(\theta-60^\circ)=\cos\theta$, changes each long edge by

$$\frac{2}{\sqrt3}\,0.05\,(h_b-h_a)\cos\theta=0.33\cos\theta\ \text{µm}$$

and each short edge by the same expression with the opposite sign. Inferring $q$ from one long and one short edge then gives values from 1.386 to 1.410, depending on the pair. The mean lengths still give 1.400, because the cosines of three directions $120^\circ$ apart add to zero.

**A different last stage.** Suppose that during the last tenth of the growth time, after a change in the growth conditions, both kinds of edge advance equally fast, while $v_a$ keeps its earlier value. If the earlier speed ratio is $q_0$, the final distance ratio is

$$0.9\,q_0+0.1=1.4\quad\Longrightarrow\quad q_0=\frac{1.3}{0.9}=1.444,$$

which is 3.2% above 1.4. Before the last stage the flake had $r=(2q_0-1)/(2-q_0)=3.4$. If the common speed in the last stage is lower than the earlier $v_a$, as can be expected while a furnace cools, the shift is smaller: at half that speed, $q_0=(1.4\cdot0.95-0.05)/0.9=1.422$.

**Comparison with real flakes.** The size and growth time chosen here lie in the rough range of vapour-grown monolayer transition-metal disulfides, where flakes tens of micrometres across can form in about ten minutes; both vary widely with the growth conditions. In the trigonal-prismatic form of these crystals, opposite zigzag edges are not equivalent, so two edge speeds are a natural description of a flake bounded by such edges. In real growth the supply and the temperature can change with time. The self-similar model allows for this only if both speeds change by the same factor. For the seeds, reading errors, uneven supply and altered last stage worked out above, the ratio shifts by at most about 4%. For the flake that continues with $q=1.2$, the final shape gives 1.3, which is 8% above the current speed ratio. Larger changes during growth could shift the inferred ratio further, because the final shape records an average over the history. The shape also does not tell which atoms terminate the faster edge, or why it is faster. That requires identifying the edges and a model of how atoms attach to them.

Numbers in the example were calculated in double precision.
